\section*{Fowler–Nordheim current oscillations from a reflecting anode interface, part 1}

(Sections cited here and not found follow in the second part.)

\section{First half: interference at one electron energy}

\subsection{A flat strip between a thick barrier and a step}

Consider a strip $0<x<L$ of constant potential. On its left is a thick barrier through which electrons leak; on its right, at $x=L$, the potential and the effective mass change abruptly. Let the speeds in the strip and beyond it be $v_1$ and $v_2$, with $g=v_2/v_1$, and let $k$ be the wave number in the strip.

A right-going wave of amplitude 1 at $x=L$ produces a reflected amplitude $r$ and a transmitted amplitude $t$. The wave function is continuous, and so is its derivative divided by the mass, because this makes the particle current continuous. Each plane wave brings a factor of its velocity into the second condition, so
\begin{equation}
1+r=t,\qquad v_1(1-r)=v_2t .
\end{equation}
Inserting the first into the second gives $1-r=g(1+r)$, hence
\begin{equation}
r=\frac{1-g}{1+g}.
\label{rflat}
\end{equation}
The reflection is governed by the velocities. A potential step accompanied by a change of mass that keeps $v_2=v_1$ does not reflect.

Now follow the reflected wave. It travels back to the barrier, which is so thick that practically all of it is turned round, with some phase factor $e^{-i\chi}$. Let the barrier feed in a right-going amplitude $A_0$ at $x=0$, and let $A$ be the total right-going amplitude there. The wave that has made one round trip arrives with amplitude $rAe^{2ikL}e^{-i\chi}$. Therefore
\begin{equation}
A=A_0+r\,e^{i(2kL-\chi)}A
\quad\Longrightarrow\quad
A=\frac{A_0}{1-r\,e^{i(2kL-\chi)}} .
\end{equation}
The current leaving the strip is proportional to $v_1|A|^2(1-r^2)$. Without reflection it would be proportional to $v_1|A_0|^2$. The ratio is
\begin{equation}
M=\frac{1-r^2}{\left|1-r\,e^{i(2kL-\chi)}\right|^2}.
\label{Mflat}
\end{equation}
When the round trips add in phase, the denominator is $(1-|r|)^2$ and $M=(1+|r|)/(1-|r|)>1$. When successive trips alternate in sign, $M$ is the reciprocal of this. A partly reflecting exit can thus raise the current. This does not conflict with conservation of particles: the barrier transmits very little, and the returning wave changes how well the barrier is matched to its exit.

In Fowler--Nordheim tunnelling the strip is the part of the oxide beyond the classical turning point. Its potential is sloping, which changes the propagation phase and fixes $\chi$.

\subsection{Model and conventions}

Let $q>0$ be the elementary charge and $F>0$ the magnitude of the uniform oxide field. Electrons travel in the direction of increasing $x$. The cathode occupies $x<0$, the oxide $0<x<d$ and the anode $x>d$. Energies are measured from the cathode Fermi level. The oxide band edge is
\begin{equation}
U(x)=\Phi-qFx ,
\end{equation}
with $\Phi$ the barrier at the cathode. The anode band edge lies $\Phi_a$ below the oxide band edge at $x=d$. The masses are $m_c$, $m_{ox}$ and $m_a$. Bands are parabolic, interfaces are flat and motion is coherent; image forces are left out until their size is estimated.

Let $u$ be the electron energy of motion along $x$ in the oxide. Two energies then matter:
\begin{equation}
B=\Phi-u,\qquad K_u=qFd-\Phi+u .
\end{equation}
$B$ is the barrier height seen at the cathode, and $K_u$ is the kinetic energy in the oxide on reaching the anode. The turning point, where $U=u$, is $x_t=B/(qF)$. It lies inside the oxide if $K_u>0$. If $K_u<0$ the electron tunnels directly into the anode, there is no propagating strip, and the interference treated here is absent.

\subsection{Solution in the oxide}

The Schrödinger equation in the oxide is
\begin{equation}
\frac{d^2\psi}{dx^2}=\frac{2m_{ox}}{\hbar^2}(U-u)\psi
=\frac{2m_{ox}qF}{\hbar^2}(x_t-x)\psi ,
\end{equation}
since $U-u=B-qFx=qF(x_t-x)$. Define
\begin{equation}
\ell^3=\frac{\hbar^2}{2m_{ox}qF},\qquad s=\frac{x_t-x}{\ell}.
\end{equation}
Then $d/dx=-\ell^{-1}d/ds$, and multiplication by $\ell^2$ gives
\begin{equation}
\frac{d^2\psi}{ds^2}=s\,\psi,\qquad \psi=a\,\mathrm{Ai}(s)+b\,\mathrm{Bi}(s).
\end{equation}
Towards the cathode $s$ is positive; there $\mathrm{Ai}$ decays and $\mathrm{Bi}$ grows. Towards the anode $s=-z$ is negative. The standard forms for large $z$, with $\zeta=\tfrac23z^{3/2}$, are
\begin{equation}
\mathrm{Ai}(-z)\simeq\frac{\sin(\zeta+\pi/4)}{\sqrt\pi\,z^{1/4}},\qquad
\mathrm{Bi}(-z)\simeq\frac{\cos(\zeta+\pi/4)}{\sqrt\pi\,z^{1/4}} .
\label{asym}
\end{equation}
Because $\zeta$ increases with $x$, the combination $\mathrm{Bi}+i\mathrm{Ai}\propto e^{i(\zeta+\pi/4)}$ travels towards the anode.

The Wronskian is $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi}=1/\pi$, where primes denote derivatives with respect to the argument. The particle current is
\begin{equation}
j=\frac{\hbar}{m_{ox}}\,\mathrm{Im}\!\left(\psi^*\frac{d\psi}{dx}\right)
=-\frac{\hbar}{m_{ox}\ell}\,\mathrm{Im}\!\left(\psi^*\frac{d\psi}{ds}\right).
\end{equation}
For $\psi=\mathrm{Bi}+i\mathrm{Ai}$ the imaginary part is $\mathrm{Bi}\,\mathrm{Ai}'-\mathrm{Ai}\,\mathrm{Bi}'=-1/\pi$, so
\begin{equation}
j_{+}=\frac{\hbar}{\pi m_{ox}\ell}>0 .
\label{jplus}
\end{equation}

\subsection{Matching at the anode}

In the anode the wave is $\psi=\psi_d\,e^{ik_a(x-d)}$, with
$k_a=\sqrt{2m_a(K_u+\Phi_a)}/\hbar$. Continuity of the derivative divided by mass gives, on the oxide side,
\begin{equation}
\frac{d\psi}{dx}=\frac{m_{ox}}{m_a}ik_a\psi_d
\quad\Longrightarrow\quad
\frac{d\psi}{ds}=-i\kappa_a\psi_d,\qquad
\kappa_a=\ell\,\frac{m_{ox}}{m_a}k_a .
\end{equation}
To isolate $b$, form the Wronskian of $\mathrm{Ai}$ with $\psi$. The part $a\,\mathrm{Ai}$ drops out:
\begin{equation}
\mathrm{Ai}\,\frac{d\psi}{ds}-\mathrm{Ai}'\psi
=b\left(\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi}\right)=\frac b\pi .
\end{equation}
Evaluated at the anode, where $s=s_d=-K_u/(qF\ell)$,
\begin{equation}
b=-\pi\left[\mathrm{Ai}'(s_d)+i\kappa_a\mathrm{Ai}(s_d)\right]\psi_d .
\label{bcoef}
\end{equation}

\subsection{Matching at the cathode}

At $x=0$, $s=s_0=B/(qF\ell)$. For a thick barrier $\mathrm{Ai}(s_0)$ is exponentially smaller than $\mathrm{Bi}(s_0)$, while $a$ and $b$ are comparable, so the $\mathrm{Ai}$ part is dropped. Thus
\begin{equation}
\psi(0)=b\,\mathrm{Bi}(s_0),\qquad
\left.\frac{d\psi}{dx}\right|_{0^+}=-\frac b\ell\,\mathrm{Bi}'(s_0).
\end{equation}
In the cathode let $\psi=I e^{ik_cx}+I_re^{-ik_cx}$. Then $I+I_r=\psi(0)$ and
$ik_c(I-I_r)=(m_c/m_{ox})\,d\psi/dx|_{0^+}$. Dividing the second relation by $ik_c$ and adding the first gives
\begin{equation}
I=\frac12\left[\psi(0)+\frac{m_c}{ik_cm_{ox}}\left.\frac{d\psi}{dx}\right|_{0^+}\right]
=\frac b2\left[\mathrm{Bi}(s_0)+\frac{i}{\kappa_c}\mathrm{Bi}'(s_0)\right],
\end{equation}
where $\kappa_c=\ell m_{ox}k_c/m_c$ and $-1/i=i$ was used. Since $\mathrm{Bi}$ and $\mathrm{Bi}'$ are real,
\begin{equation}
|I|^2=\frac{|b|^2}{4\kappa_c^2}\left[\kappa_c^2\mathrm{Bi}^2+\mathrm{Bi}'^2\right]_{s_0}.
\end{equation}

\subsection{The transmission factorizes}

The transmitted flux is $(\hbar k_a/m_a)|\psi_d|^2=(\hbar\kappa_a/m_{ox}\ell)|\psi_d|^2$. The incident flux is likewise $(\hbar\kappa_c/m_{ox}\ell)|I|^2$. Their ratio is
\begin{equation}
T=\frac{\kappa_a|\psi_d|^2}{\kappa_c|I|^2}
=\frac{4\kappa_c\kappa_a|\psi_d|^2}
{|b|^2[\kappa_c^2\mathrm{Bi}^2+\mathrm{Bi}'^2]_{s_0}} .
\end{equation}
Insert $|b|^2$ from (\ref{bcoef}) and share the factor $\pi^2$ equally:
\begin{align}
T&=T_0M,\\
T_0&=\frac{4\kappa_c}{\pi[\kappa_c^2\mathrm{Bi}^2+\mathrm{Bi}'^2]_{s_0}},\qquad
M=\frac{\kappa_a}{\pi[\mathrm{Ai}'^2+\kappa_a^2\mathrm{Ai}^2]_{s_d}} .
\label{factor}
\end{align}
$T_0$ is the transmission for a purely outgoing oxide wave. To see this, set $b=1$ and divide (\ref{jplus}) by the incident flux: the result is $1/(\pi\kappa_c|I|^2)=T_0$. The factor $M$ therefore contains the whole effect of anode reflection, within the neglect of $\mathrm{Ai}(s_0)$.

This factorization was compared with direct numerical integration of the Schrödinger equation for a 5 nm oxide at 8.5, 9 and 10 MV/cm and at $u=0$ and $-0.15$ eV, with the material parameters given below. The largest relative difference was $3\times10^{-8}$.

For large $s_0$ the standard forms are $\mathrm{Bi}\simeq\pi^{-1/2}s_0^{-1/4}e^{\xi}$ and $\mathrm{Bi}'\simeq\pi^{-1/2}s_0^{1/4}e^{\xi}$, with $\xi=\tfrac23s_0^{3/2}$. With $g_c=\kappa_c/\sqrt{s_0}$,
\begin{equation}
T_0\simeq\frac{4\kappa_c e^{-2\xi}}{\kappa_c^2s_0^{-1/2}+s_0^{1/2}}
=\frac{4g_c}{1+g_c^2}\,e^{-2\xi},\qquad
2\xi=\frac{4\sqrt{2m_{ox}}\,B^{3/2}}{3\hbar qF}.
\label{T0}
\end{equation}
The last form follows from $(qF\ell)^{3/2}=\hbar qF/\sqrt{2m_{ox}}$.

\subsection{The interference factor}

At the anode let $z=K_u/(qF\ell)$. The local oxide wave number obeys $k_{ox}^2=2m_{ox}K_u/\hbar^2=z/\ell^2$. Hence
\begin{equation}
\frac{\kappa_a}{\sqrt z}=\frac{k_a/m_a}{k_{ox}/m_{ox}}
=g=\sqrt{\frac{m_{ox}(K_u+\Phi_a)}{m_aK_u}},
\label{g}
\end{equation}
the ratio of anode speed to oxide speed. With $\varphi=\zeta+\pi/4$, the leading forms are $\mathrm{Ai}^2\simeq\sin^2\varphi/(\pi\sqrt z)$ and $\mathrm{Ai}'^2\simeq\sqrt z\cos^2\varphi/\pi$. Equation (\ref{factor}) becomes
\begin{equation}
M=\frac{\kappa_a}{\sqrt z\cos^2\varphi+\kappa_a^2\sin^2\varphi/\sqrt z}
=\frac{g}{\cos^2\varphi+g^2\sin^2\varphi}.
\label{Mg}
\end{equation}
It runs between $g$ and $1/g$. Define the round-trip phase
\begin{equation}
\theta=2\zeta=\frac{4\sqrt{2m_{ox}}\,K_u^{3/2}}{3\hbar qF},\qquad
2\varphi=\theta+\frac\pi2,
\label{theta}
\end{equation}
and $R=(g-1)/(g+1)$, so that $g=(1+R)/(1-R)$. The denominator of (\ref{Mg}) is
\begin{equation}
\frac{1+g^2+(1-g^2)\cos2\varphi}{2}
=\frac{1+R^2-2R\cos2\varphi}{(1-R)^2},
\end{equation}
because $1+g^2=2(1+R^2)/(1-R)^2$ and $1-g^2=-4R/(1-R)^2$. Dividing $g$ by it gives
\begin{equation}
M=\frac{1-R^2}{1+R^2-2R\cos2\varphi}=\frac{1-R^2}{|1-w|^2},\qquad w=Re^{2i\varphi}.
\end{equation}
This is the real part of $(1+w)/(1-w)=1+2\sum_{n\ge1}w^n$. Therefore
\begin{equation}
M=1+2\sum_{n=1}^{\infty}R^n\cos\!\left[n\left(\theta+\frac\pi2\right)\right].
\label{series}
\end{equation}
Averaged over a full period of $\theta$ at fixed $R$, every cosine vanishes and $M$ averages to 1. The smooth Fowler--Nordheim transmission is this phase average.

The series is the flat-strip result with a sloping floor. Its anode reflection is $r=-R$. The phase $\chi$ comes from the turning point: a wave reflected by a very thick barrier must join onto the decaying solution $\mathrm{Ai}$, which in the strip is
\begin{equation}
\sin(\zeta+\pi/4)\propto e^{i\pi/4}e^{i\zeta}-e^{-i\pi/4}e^{-i\zeta}.
\end{equation}
The second term approaches the turning point and the first leaves it. Their ratio is $-e^{i\pi/2}=e^{-i\pi/2}$, so $\chi=\pi/2$. Then $re^{i(\theta-\chi)}=Re^{i(\theta-\pi/2+\pi)}=w$, and (\ref{Mflat}) reproduces $M$. The interfering waves are the first outgoing wave and the waves that have been reflected at the anode and again at the turning point.

\subsection{Numbers at one energy, and the matched case}

Take a 5 nm oxide with rough parameters for electrons entering SiO$_2$ from aluminium and leaving into silicon: $\Phi=3.2$ eV, $\Phi_a=3.1$ eV, $m_{ox}=0.5\,m_e$, $m_a=m_c=m_e$. At 9 MV/cm, which is 0.9 V/nm, and at $u=0$,
\begin{align}
K&=4.5-3.2=1.3\ \mathrm{eV},\qquad x_t=3.2/0.9=3.56\ \mathrm{nm},\\
z&=\frac{1.444\ \mathrm{nm}}{0.439\ \mathrm{nm}}=3.29,\qquad
\theta=\tfrac43(3.29)^{3/2}=7.96,\\
g&=\sqrt{\frac{0.5\times4.4}{1.3}}=1.30,\qquad R=\frac{0.301}{2.301}=0.131 .
\end{align}
At a single energy the transmission thus swings between 0.77 and 1.30 times $T_0$ as the phase varies at fixed $g$.

The role of velocity was tested by integrating the Schrödinger equation for a 10 nm oxide between 8.0 and 8.6 MV/cm. With a 15 eV anode step, $T/T_0$ varied by more than 0.5. With the anode edge placed at each field so that $\Phi_a=K$, (\ref{g}) gives $g=1$ for these masses; $T/T_0$ then stayed within about 0.005 of 1, although the potential step was still several electronvolts.

\section{Second half: the current and its oscillation}

\subsection{Symbols and results carried over}

The oxide has thickness $d$, field $F$ and mass $m_{ox}$; the barrier above the cathode Fermi level is $\Phi$. An electron with oxide-normal energy $u$, measured from that level, has transmission $T=T_0M$. Here $T_0$ is the smooth transmission and $M$ is the interference factor (\ref{series}). From now on $K=qFd-\Phi$, $\theta$, $g$ and $R=(g-1)/(g+1)$ without an energy argument are values at $u=0$; $g$ is the anode speed divided by the oxide speed at the anode. The phase $\theta$ belongs to a round trip between turning point and anode. The results hold for a thick barrier, several radians of phase and $|g-1|$ large beside $1/(3\theta)$; near $g=1$ the law misplaces the extrema even at large phase.

\subsection{From transmission to current}

The cathode is a degenerate metal. Counting two spins, its current density is
\begin{equation}
J=2q\int\frac{d^2k_\parallel\,dk_x}{(2\pi)^3}\,v_x f\,T .
\end{equation}
Current from the anode is neglected because $qFd\gg k_BT$ leaves the relevant anode states empty. At fixed parallel wave vector, $v_xdk_x=dE/\hbar$. If $k_\parallel$ is conserved, motion along $x$ in the oxide has energy $u=E-w$, with $E$ measured from the Fermi level and $w=\hbar^2k_\parallel^2/(2m_{ox})$. Thus $dE=du$ at fixed $k_\parallel$, and $d^2k_\parallel=(2\pi m_{ox}/\hbar^2)dw$. The constants combine to
\begin{equation}
J=\frac{qm_{ox}}{2\pi^2\hbar^3}\int du\,T(u)\int_0^\infty\frac{dw}{1+e^{(u+w)/k_BT}} .
\end{equation}
The inner integral is elementary:
\begin{equation}
J=\frac{qm_{ox}}{2\pi^2\hbar^3}\int du\,S(u)T(u),\qquad
S(u)=k_BT\ln\!\left(1+e^{-u/k_BT}\right).
\label{J}
\end{equation}
The oxide mass appears because $u$ is the normal energy in the oxide. The normal energies in the electrodes differ from their values at $k_\parallel=0$ by $w(1-m_{ox}/m_{c,a})$. This separate dependence is dropped. In the example the scale of $w$ is 0.07 eV, small beside the electrode kinetic energies of 12 and 4.4 eV. Restoring it changes $J/J_{FN}$ in the example by up to 0.003 and the fields of the extrema by about 0.003 MV/cm.

The transmission at one energy is now a smooth factor times an interference factor set by the velocity ratio and the round-trip phase, and the current is an integral of this transmission over energy. It remains to carry out that average, test the resulting oscillation against numerical integration, and estimate what changes in a real capacitor.
